# Resistance contrast of a phase-change cell with a crystalline leak: a program that tests the result

```python
"""
Result under test: a layer between equipotential metal faces has area fraction f
crystalline and 1-f amorphous. With r = rho_amorphous/rho_crystalline, its
resistance divided by that of the wholly crystalline layer is
    K = 1 / (f + (1-f)/r),  which is about 99 for f = 0.01 and r = 1e4.
The formula is tested against a finite-volume solution of div(sigma grad phi) = 0
in a cylindrical plug. SI units are used inside; printed units are labelled.
Material parameters are rough values for a Ge2Sb2Te5 cell.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

nm = 1e-9
e, hbar, k_B, m_e = const.e, const.hbar, const.k, const.m_e


def ring_currents(sigma, step, contact=0.0):
    """Current per ring at 1 V; sigma[ring, height], contact in ohm m^2 per face."""
    n_r, n_z = sigma.shape
    edge = step * np.arange(n_r + 1)
    area = np.pi * np.diff(edge**2)
    rho = 1 / sigma
    g_z = area[:, None] / (0.5 * step * (rho[:, :-1] + rho[:, 1:]))
    g_r = 2 * np.pi * edge[1:-1, None] / (0.5 * (rho[:-1] + rho[1:]))
    g_bottom = area / (0.5 * step * rho[:, 0] + contact)
    g_top = area / (0.5 * step * rho[:, -1] + contact)
    cell = np.arange(n_r * n_z).reshape(n_r, n_z)
    a = np.concatenate([cell[:, :-1].ravel(), cell[:-1].ravel()])
    b = np.concatenate([cell[:, 1:].ravel(), cell[1:].ravel()])
    g = np.concatenate([g_z.ravel(), g_r.ravel()])
    bottom, top = cell[:, 0], cell[:, -1]
    rows = np.concatenate([a, b, a, b, bottom, top])
    cols = np.concatenate([a, b, b, a, bottom, top])
    vals = np.concatenate([g, g, -g, -g, g_bottom, g_top])
    matrix = coo_matrix((vals, (rows, cols)), shape=(cell.size, cell.size)).tocsc()
    source = np.zeros(cell.size)
    source[bottom] = g_bottom
    phi = spsolve(matrix, source)
    return g_bottom * (1 - phi[bottom])


def contrast(f, r):
    return 1 / (f + (1 - f) / r)


# Inputs
radius, thickness = 50 * nm, 30 * nm
rho_c, rho_a = 1e-4, 1.0             # ohm m
f = 0.01
V_read = 0.1
r = rho_a / rho_c
area = np.pi * radius**2
leak_radius = radius * np.sqrt(f)
K = contrast(f, r)
R_set = rho_c * thickness / area
R_full = rho_a * thickness / area
R_leaky = K * R_set
leak_share = f * r / (f * r + 1 - f)

# Field solution: central column and off-centre ring, each one percent of the area
step = 1 * nm
crystal = np.full((50, 30), 1 / rho_c)
I_crystal = ring_currents(crystal, step).sum()
assert abs(I_crystal * R_set - 1) < 1e-7
masks = {"column": np.arange(50) < 5, "ring": np.arange(50) == 12}
K_field = {}
for name, mask in masks.items():
    sigma = np.full((50, 30), 1 / rho_a)
    sigma[mask] = 1 / rho_c
    current = ring_currents(sigma, step)
    K_field[name] = I_crystal / current.sum()
    assert abs(K_field[name] / K - 1) < 1e-7
    assert abs(current[mask].sum() / current.sum() - leak_share) < 1e-7
amorphous = np.full((50, 30), 1 / rho_a)
assert abs(ring_currents(amorphous, step).sum() * R_full - 1) < 1e-7
assert abs(K - 99) < 0.1
K_limit = contrast(f, 1e12)
assert abs(K_limit * f - 1) < 1e-6
K_wrong = (1 - f) * r + f            # area average of resistivity

# Leak fraction that halves the contrast
f_half = brentq(lambda x: contrast(x, r) - r / 2, 1e-8, 0.1, xtol=1e-15)
assert abs(f_half * (r - 1) - 1) < 1e-6

# External series resistance
R_ext = 1e3
K_ext = (R_leaky + R_ext) / (R_set + R_ext)

# Crystalline material above the layer, as thick as the layer
K_above = []
for cells_per_nm in (2, 4):
    n_r, n_layer = 50 * cells_per_nm, 30 * cells_per_nm
    h = nm / cells_per_nm
    sigma = np.full((n_r, 2 * n_layer), 1 / rho_c)
    I_on = ring_currents(sigma, h).sum()
    sigma[5 * cells_per_nm:, :n_layer] = 1 / rho_a
    K_above.append(I_on / ring_currents(sigma, h).sum())
K_shorted = (R_leaky + R_set) / (2 * R_set)
assert abs(K_above[1] / K_above[0] - 1) < 0.02   # grid error at the leak rim
assert K_shorted < K_above[1] < K

# Contact resistance at both faces
contact = 1e-12                      # ohm m^2, equal to 1e-8 ohm cm^2
sigma = np.full((50, 30), 1 / rho_a)
sigma[masks["column"]] = 1 / rho_c
K_contact = (ring_currents(crystal, step, contact).sum()
             / ring_currents(sigma, step, contact).sum())

# Temperature of use: activated amorphous resistivity, fixed crystalline one
T_room, T_hot, E_act = 300.0, 358.0, 0.3 * e
r_hot = r * np.exp(E_act / k_B * (1 / T_hot - 1 / T_room))
K_hot = contrast(f, r_hot)

# Field-assisted hopping and threshold field
field = V_read / thickness
hop = 5 * nm
threshold_field = 5e7                # V/m, equal to 0.5 MV/cm


def net_hop_rate(F):
    forward = np.exp(-(E_act - e * F * hop / 2) / (k_B * T_room))
    backward = np.exp(-(E_act + e * F * hop / 2) / (k_B * T_room))
    return forward - backward


x = e * field * hop / (2 * k_B * T_room)
hop_factor = np.sinh(x) / x
small = field * 1e-4
direct_factor = (net_hop_rate(field) / field) / (net_hop_rate(small) / small)
assert abs(direct_factor / hop_factor - 1) < 1e-6
K_hop = contrast(f, r / hop_factor)

# Self-heating of the leak, with heat leaving through its ends only
kappa = 0.5                          # W/(m K)
dT_peak = V_read**2 / (8 * rho_c * kappa)
n = 199
dz = thickness / (n + 1)
second = (np.diag(np.full(n, -2.0)) + np.diag(np.ones(n - 1), 1)
          + np.diag(np.ones(n - 1), -1)) / dz**2
profile = np.linalg.solve(second, np.full(n, -field**2 / (rho_c * kappa)))
assert abs(profile.max() / dT_peak - 1) < 1e-6

# Tunnelling exponent and carrier scales, single band with the free mass
tunnel_exponent = 2 * thickness * np.sqrt(2 * m_e * E_act) / hbar
density = 1e26                       # 1/m^3, equal to 1e20 cm^-3
k_F = (3 * np.pi**2 * density) ** (1 / 3)
counted = quad(lambda q: 2 * 4 * np.pi * q**2 / (2 * np.pi)**3 * k_F**3, 0, 1)[0]
assert abs(counted / density - 1) < 1e-9
mobility = 1 / (e * density * rho_c)
free_path = hbar * k_F * mobility / e
fermi_wavelength = 2 * np.pi / k_F
fermi_energy = (hbar * k_F)**2 / (2 * m_e)

print(f"plug diameter: {2*radius/nm:.0f} nm; layer thickness: {thickness/nm:.0f} nm")
print(f"contact area: {area/nm**2:.0f} nm2; leak radius: {leak_radius/nm:.2f} nm")
print(f"crystalline resistivity: {rho_c*100:.3g} ohm cm")
print(f"amorphous resistivity: {rho_a*100:.3g} ohm cm")
print(f"resistivity ratio r: {r:.0f}; leak fraction f: {f:.2f}")
print(f"denominator f+(1-f)/r: {f+(1-f)/r:.6f}")
print(f"contrast K, formula: {K:.4f}")
print(f"contrast K, field solution, column: {K_field['column']:.4f}")
print(f"contrast K, field solution, ring: {K_field['ring']:.4f}")
print(f"limit of K for very large r: {K_limit:.2f}")
print(f"wrong value from averaged resistivity: {K_wrong:.2f}")
print(f"leak share of current: {100*leak_share:.2f} percent")
print(f"crystalline layer resistance: {R_set/1e3:.4f} kohm")
print(f"fully amorphous resistance: {R_full/1e3:.1f} kohm")
print(f"leaky reset resistance: {R_leaky/1e3:.2f} kohm")
print(f"leaky reset resistance: {R_leaky*e**2/hbar:.3f} hbar/e2 (atomic units)")
print(f"read voltage: {V_read:.2f} V; leaky current: {V_read/R_leaky*1e6:.3f} uA")
print(f"fully amorphous read current: {V_read/R_full*1e6:.5f} uA")
print(f"leak fraction halving the contrast: {f_half:.4e}")
print(f"leak area halving the contrast: {f_half*area/nm**2:.3f} nm2")
print(f"external resistance: {R_ext/1e3:.1f} kohm; contrast with it: {K_ext:.2f}")
print(f"30 nm crystal above, shorted interface: contrast {K_shorted:.2f}")
print(f"30 nm crystal above, central column, field, 0.50 nm grid: contrast {K_above[0]:.2f}")
print(f"30 nm crystal above, central column, field, 0.25 nm grid: contrast {K_above[1]:.2f}")
print(f"contact resistivity per face: {contact*1e4:.1e} ohm cm2")
print(f"contrast with contact resistance: {K_contact:.2f}")
print(f"activation energy: {E_act/e:.2f} eV; room: {T_room:.0f} K; hot: {T_hot:.0f} K")
print(f"hot resistivity ratio: {r_hot:.0f}; hot contrast: {K_hot:.2f}")
print(f"read field: {field/1e8:.4f} MV/cm")
print(f"rough threshold field: {threshold_field/1e8:.2f} MV/cm")
print(f"threshold voltage for a layer without a leak: {threshold_field*thickness:.2f} V")
print(f"hop length: {hop/nm:.1f} nm; x: {x:.4f}; sinh(x)/x: {hop_factor:.4f}")
print(f"contrast with field-assisted hopping: {K_hop:.3f}")
print(f"thermal conductivity: {kappa:.2f} W/(m K)")
print(f"peak self-heating of leak, upper estimate: {dT_peak:.1f} K")
print(f"tunnelling decay exponent: {tunnel_exponent:.0f} (dimensionless)")
print(f"carrier density: {density/1e6:.1e} cm-3")
print(f"carrier mobility: {mobility*1e4:.2f} cm2/Vs")
print(f"mean free path, zero-temperature formula: {free_path/nm:.2f} nm")
print(f"k_F times mean free path: {k_F*free_path:.2f} (dimensionless)")
print(f"Fermi wavelength: {fermi_wavelength/nm:.2f} nm")
print(f"Fermi energy: {fermi_energy/e:.4f} eV; k_B T: {k_B*T_room/e:.4f} eV")
print("done: every assertion held")
```

It prints:

```
plug diameter: 100 nm; layer thickness: 30 nm
contact area: 7854 nm2; leak radius: 5.00 nm
crystalline resistivity: 0.01 ohm cm
amorphous resistivity: 100 ohm cm
resistivity ratio r: 10000; leak fraction f: 0.01
denominator f+(1-f)/r: 0.010099
contrast K, formula: 99.0197
contrast K, field solution, column: 99.0197
contrast K, field solution, ring: 99.0197
limit of K for very large r: 100.00
wrong value from averaged resistivity: 9900.01
leak share of current: 99.02 percent
crystalline layer resistance: 0.3820 kohm
fully amorphous resistance: 3819.7 kohm
leaky reset resistance: 37.82 kohm
leaky reset resistance: 9.207 hbar/e2 (atomic units)
read voltage: 0.10 V; leaky current: 2.644 uA
fully amorphous read current: 0.02618 uA
leak fraction halving the contrast: 1.0001e-04
leak area halving the contrast: 0.785 nm2
external resistance: 1.0 kohm; contrast with it: 28.09
30 nm crystal above, shorted interface: contrast 50.01
30 nm crystal above, central column, field, 0.50 nm grid: contrast 55.90
30 nm crystal above, central column, field, 0.25 nm grid: contrast 55.83
contact resistivity per face: 1.0e-08 ohm cm2
contrast with contact resistance: 98.34
activation energy: 0.30 eV; room: 300 K; hot: 358 K
hot resistivity ratio: 1526; hot contrast: 93.91
read field: 0.0333 MV/cm
rough threshold field: 0.50 MV/cm
threshold voltage for a layer without a leak: 1.50 V
hop length: 5.0 nm; x: 0.3223; sinh(x)/x: 1.0174
contrast with field-assisted hopping: 99.003
thermal conductivity: 0.50 W/(m K)
peak self-heating of leak, upper estimate: 25.0 K
tunnelling decay exponent: 168 (dimensionless)
carrier density: 1.0e+20 cm-3
carrier mobility: 6.24 cm2/Vs
mean free path, zero-temperature formula: 0.59 nm
k_F times mean free path: 0.85 (dimensionless)
Fermi wavelength: 4.38 nm
Fermi energy: 0.0786 eV; k_B T: 0.0259 eV
done: every assertion held
```
